# Transmission Through a Sharp p-n Step on a Topological Surface: a program that tests the result

```python
"""
Result under test: a sharp symmetric p-n step on a topological surface
transmits T = cos(theta)^2, with T = 1 at normal incidence.

H = hbar v (kx sigma_y - ky sigma_x) + V(x), V = -U (x<0), +U (x>0), E = 0.
theta: angle between incident velocity and the step normal.
Scaled units: energy in U, length in 1/k with k = U/(hbar v), hbar = v = 1.
eps = (E - V)/U is the local energy measured from the Dirac point.
mass is an optional magnetic term, mass * sigma_z, in units of U.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
SZ = np.diag([1.0 + 0j, -1.0])


def plane_waves(eps, ky, mass=0.0):
    """Right- and left-moving spinors, chosen by their computed flux."""
    kx_squared = eps**2 - ky**2 - mass**2
    if kx_squared <= 0:
        return None
    waves = []
    for kx in (np.sqrt(kx_squared), -np.sqrt(kx_squared)):
        _, vectors = np.linalg.eigh(kx * SY - ky * SX + mass * SZ)
        spinor = vectors[:, 1 if eps > 0 else 0]
        spinor = spinor / spinor[0]
        flux = np.vdot(spinor, SY @ spinor).real
        waves.append((flux, spinor))
    waves.sort(key=lambda item: -item[0])
    return waves


def scatter(eps_left, eps_right, ky, mass=0.0, transfer=np.eye(2)):
    """Return T, R, r, t; transfer carries the spinor across the junction."""
    left = plane_waves(eps_left, ky, mass)
    right = plane_waves(eps_right, ky, mass)
    if right is None:
        return 0.0, 1.0, np.nan, np.nan
    (flux_in, incident), (flux_ref, reflected) = left
    flux_out, transmitted = right[0]
    matrix = np.column_stack([-transfer @ reflected, transmitted])
    r, t = np.linalg.solve(matrix, transfer @ incident)
    return (abs(t)**2 * flux_out / flux_in,
            abs(r)**2 * abs(flux_ref) / flux_in, r, t)


def ramp_transfer(width, ky):
    """Integrate the Dirac equation through a linear potential ramp."""
    def slope(x, y):
        eps = -2 * x / width
        generator = np.array([[ky, eps], [-eps, -ky]])
        return (generator @ y.reshape(2, 2)).ravel()
    solution = solve_ivp(slope, (-width / 2, width / 2), np.eye(2).ravel(),
                         method="DOP853", rtol=1e-10, atol=1e-12)
    return solution.y[:, -1].reshape(2, 2)


def ramp_transmission(width, ky):
    return scatter(1, -1, ky, transfer=ramp_transfer(width, ky))[0]


def packet_run(theta):
    """Evolve a wave packet; no matching condition is imposed."""
    n, dx, dt, start, sigma = 4096, 0.1, 0.05, 90.0, 20.0
    x = (np.arange(n) - n / 2 + 0.5) * dx
    kx = 2 * np.pi * np.fft.fftfreq(n, dx)
    ky = np.sin(theta)
    size = np.maximum(np.hypot(kx, ky), 1e-12)
    upper, lower = -ky - 1j * kx, -ky + 1j * kx
    envelope = np.exp(-(x + start)**2 / (4 * sigma**2)
                      + 1j * np.cos(theta) * x)
    amplitude = np.fft.fft(envelope)
    psi = np.fft.ifft(np.array([amplitude, amplitude * lower / size]), axis=1)
    psi /= np.sqrt(np.sum(abs(psi)**2))
    potential = np.where(x < 0, -1.0, 1.0)
    half_kick = np.exp(-0.5j * dt * potential)
    cosine, sine = np.cos(size * dt), -1j * np.sin(size * dt) / size
    for _ in range(int(round(2 * start / np.cos(theta) / dt))):
        a, b = np.fft.fft(psi * half_kick, axis=1)
        psi = np.fft.ifft(np.array([cosine * a + sine * upper * b,
                                    cosine * b + sine * lower * a]), axis=1)
        psi *= half_kick
    density = np.sum(abs(psi)**2, axis=0)
    vy_density = -2 * np.real(np.conj(psi[0]) * psi[1])
    right = x > 0
    return (density[right].sum(),
            vy_density[right].sum() / density[right].sum())


# Amplitudes and flux from numerical eigenvectors
for angle in np.radians([-70, -35, 0, 10, 30, 55, 80]):
    T, R, r, t = scatter(1, -1, np.sin(angle))
    assert abs(r - 1j * np.sin(angle) * np.exp(1j * angle)) < 1e-10
    assert abs(t - np.cos(angle) * np.exp(1j * angle)) < 1e-10
    assert abs(T - np.cos(angle)**2) < 1e-10
    assert abs(T + R - 1) < 1e-10

# Time evolution: finite packet bandwidth and grid allow about one percent
packet_angle = np.radians(40)
packet_T, packet_vy = packet_run(packet_angle)
packet_T0, _ = packet_run(0.0)
assert abs(packet_T - np.cos(packet_angle)**2) < 0.01
assert abs(packet_vy + np.sin(packet_angle)) < 0.01
assert abs(packet_T0 - 1) < 0.002

# Sharp limit: error falls as the square of the ramp width
ky_test = np.sin(np.radians(30))
errors = [0.75 - ramp_transmission(w, ky_test) for w in (0.1, 0.05)]
assert 0 < errors[1] < errors[0] < 0.002
assert abs(errors[0] / errors[1] - 4) < 0.3
for width in (0.1, 1.0, 5.0):
    assert abs(ramp_transmission(width, 0.0) - 1) < 1e-7

# Normal-incidence protection: orthogonal spinors, lost with a magnetic term
normal = plane_waves(1, 0.0)
assert abs(np.vdot(normal[0][1], normal[1][1])) < 1e-12
for mass in (0.1, 0.2, 0.5):
    assert abs(scatter(1, -1, 0.0, mass)[0] - (1 - mass**2)) < 1e-10

# Conductance: explicit sum over modes of a wide periodic strip
strip = 2000.0
mode_ky = 2 * np.pi * np.arange(-318, 319) / strip
mode_sum = sum(scatter(1, -1, q)[0] for q in mode_ky) / strip
uniform_sum = sum(scatter(1, 1, q)[0] for q in mode_ky) / strip
assert abs(mode_sum / (2 / (3 * np.pi)) - 1) < 1e-3
assert abs(uniform_sum * np.pi - 1) < 3e-3

# Drude mobility: mean velocity of a slightly shifted Fermi disc
shift = 0.01
radius = ((np.arange(1000) + 0.5) / 1000)[:, None]
phi = (2 * np.pi * (np.arange(400) + 0.5) / 400)[None, :]
qx, qy = radius * np.cos(phi) + shift, radius * np.sin(phi)
drift = np.sum(radius * qx / np.hypot(qx, qy)) / np.sum(radius * np.ones_like(phi))
assert abs(drift / shift - 1) < 0.01

# Example inputs: round values in the rough regime of (Bi,Sb)2Te3 films
velocity = 4e5              # m/s
U = 0.050                   # eV
theta = np.radians(30)
mobility = 1000.0           # cm2/Vs
warping = 0.25              # eV nm3
curvature = 0.15            # eV nm2
band_edge = 0.100           # eV from Dirac point to nearest bulk band
magnetic = 0.010            # eV
hbar_v = const.hbar * velocity / const.e * 1e9
k = U / hbar_v
quantum = const.e**2 / const.h
G_step = quantum * 2 * k / (3 * np.pi) * 1e6     # mS/um from S/nm
G_uniform = quantum * k / np.pi * 1e6

print(f"Surface velocity v = {velocity:.2e} m/s")
print(f"Half step U = {U*1e3:.1f} meV; full step = {2*U*1e3:.1f} meV")
print(f"hbar v = {hbar_v:.4f} eV nm")
print(f"Fermi wavenumber k = {k:.4f} 1/nm; 1/k = {1/k:.3f} nm")
print(f"Carrier density per side = {k**2/(4*np.pi)*1e14:.3e} 1/cm2")
for degrees in (0, 15, 30, 45, 60, 75):
    T, R, _, _ = scatter(1, -1, np.sin(np.radians(degrees)))
    print(f"Sharp step, {degrees:2d} deg: T = {T:.4f}, R = {R:.4f}")
_, _, r, t = scatter(1, -1, np.sin(theta))
print(f"At 30 deg: r = {r.real:.4f} {r.imag:+.4f}i")
print(f"At 30 deg: t = {t.real:.4f} {t.imag:+.4f}i")
print(f"Packet at 40 deg: T = {packet_T:.4f}")
print(f"Squared cosine of 40 deg = {np.cos(packet_angle)**2:.4f}")
print(f"Packet transmitted vy/v = {packet_vy:.4f}")
print(f"Minus sine of 40 deg = {-np.sin(packet_angle):.4f}")
print(f"Packet at 0 deg: T = {packet_T0:.5f}")
print(f"Step conductance/width = {G_step:.3f} mS/um")
print(f"Uniform ballistic value = {G_uniform:.3f} mS/um")
print(f"Mode-sum ratio step/uniform = {mode_sum/uniform_sum:.4f}")

nodes, weights = np.polynomial.legendre.leggauss(20)
for d in (1.0, 5.0, 20.0):
    T30 = ramp_transmission(k * d, np.sin(theta))
    ratio = sum(w / 2 * ramp_transmission(k * d, (q + 1) / 2)
                for q, w in zip(nodes, weights))
    print(f"Ramp {d:4.1f} nm: kd = {k*d:.3f}, field = {20*U/d:.3f} MV/cm")
    print(f"  T(30 deg) = {T30:.4f}; conductance ratio = {ratio:.4f}")

for temperature in (77.0, 300.0):
    kT = const.k * temperature / const.e
    edges = np.linspace(-15 * kT, 15 * kT, 1001)
    energy = (edges[1:] + edges[:-1]) / 2
    weight = (edges[1] - edges[0]) / (4 * kT * np.cosh(energy / (2 * kT))**2)
    assert abs(weight.sum() - 1) < 1e-4
    values = np.array([scatter((E + U) / U, (E - U) / U,
                               np.sin(theta) * abs(E + U) / U)[0]
                       for E in energy])
    inside = weight[abs(energy) < U].sum()
    print(f"{temperature:.0f} K: kT = {kT*1e3:.2f} meV; "
          f"p-n window weight = {inside:.3f}")
    print(f"  thermal mean T(30 deg) = {np.sum(weight*values):.4f}")
    print(f"  bulk-edge factor exp(-gap/kT) = "
          f"{np.exp(-(band_edge-U)/kT):.2e}")

path = mobility * 1e-4 * const.hbar * k * 1e9 / const.e * 1e9
warp_energy = warping * k**3
curve_energy = curvature * k**2
T_curve = scatter((U - curve_energy) / U, (-U - curve_energy) / U,
                  np.sin(theta) * (U - curve_energy) / U)[0]
print(f"Bulk band edge from Dirac point = {band_edge*1e3:.0f} meV")
print(f"Mobility = {mobility:.0f} cm2/Vs; mean free path = {path:.2f} nm")
print(f"Warping coefficient = {warping:.2f} eV nm3")
print(f"Warping energy = {warp_energy*1e3:.2f} meV; maximum spin tilt = "
      f"{np.degrees(np.arctan(warp_energy/U)):.2f} deg")
print(f"Curvature coefficient = {curvature:.2f} eV nm2")
print(f"Curvature energy = {curve_energy*1e3:.2f} meV")
print(f"  offset estimate T(30 deg) = {T_curve:.4f}")
print(f"Magnetic term {magnetic*1e3:.0f} meV: T(0 deg) = "
      f"{scatter(1, -1, 0.0, magnetic/U)[0]:.4f}")
print("checks complete")
```

Output:

```
Surface velocity v = 4.00e+05 m/s
Half step U = 50.0 meV; full step = 100.0 meV
hbar v = 0.2633 eV nm
Fermi wavenumber k = 0.1899 1/nm; 1/k = 5.266 nm
Carrier density per side = 2.870e+11 1/cm2
Sharp step,  0 deg: T = 1.0000, R = 0.0000
Sharp step, 15 deg: T = 0.9330, R = 0.0670
Sharp step, 30 deg: T = 0.7500, R = 0.2500
Sharp step, 45 deg: T = 0.5000, R = 0.5000
Sharp step, 60 deg: T = 0.2500, R = 0.7500
Sharp step, 75 deg: T = 0.0670, R = 0.9330
At 30 deg: r = -0.2500 +0.4330i
At 30 deg: t = 0.7500 +0.4330i
Packet at 40 deg: T = 0.5871
Squared cosine of 40 deg = 0.5868
Packet transmitted vy/v = -0.6431
Minus sine of 40 deg = -0.6428
Packet at 0 deg: T = 1.00000
Step conductance/width = 1.561 mS/um
Uniform ballistic value = 2.342 mS/um
Mode-sum ratio step/uniform = 0.6663
Ramp  1.0 nm: kd = 0.190, field = 1.000 MV/cm
  T(30 deg) = 0.7478; conductance ratio = 0.6651
Ramp  5.0 nm: kd = 0.950, field = 0.200 MV/cm
  T(30 deg) = 0.6965; conductance ratio = 0.6298
Ramp 20.0 nm: kd = 3.798, field = 0.050 MV/cm
  T(30 deg) = 0.2834; conductance ratio = 0.3918
77 K: kT = 6.64 meV; p-n window weight = 0.999
  thermal mean T(30 deg) = 0.6742
  bulk-edge factor exp(-gap/kT) = 5.34e-04
300 K: kT = 25.85 meV; p-n window weight = 0.744
  thermal mean T(30 deg) = 0.5341
  bulk-edge factor exp(-gap/kT) = 1.45e-01
Bulk band edge from Dirac point = 100 meV
Mobility = 1000 cm2/Vs; mean free path = 12.50 nm
Warping coefficient = 0.25 eV nm3
Warping energy = 1.71 meV; maximum spin tilt = 1.96 deg
Curvature coefficient = 0.15 eV nm2
Curvature energy = 5.41 meV
  offset estimate T(30 deg) = 0.7952
Magnetic term 10 meV: T(0 deg) = 0.9600
checks complete
```
